# Why hydride bridges between aluminium atoms outbind methyl bridges: test program

```python
# Result under test: a hydride bridge between two Al atoms gains more energy
# over terminal bonds than a methyl bridge, and part of the reason is that
# H 1s overlaps equally in all directions whereas a carbon sp3 lobe does not.
# Symbols: delta = half the Al-X-Al angle (carbon lobe to bond),
# eps = angle between the Al hybrid and the bond, S = Al-X overlap,
# s_mm = Al-Al hybrid overlap, sigma = greatest overlap eigenvalue.
# Ab initio level: frozen-core MP2, density fitting, def2-SVP basis.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf, mp, dft, lib

lib.num_threads(1)
KJ = (const.physical_constants["Hartree energy"][0] * const.N_A / 1000)
KJ_PER_EV = const.e * const.N_A / 1000
rad = np.deg2rad


# ---------- ab initio energies ----------
def make_mol(atoms, n_real=None):
    n_real = len(atoms) if n_real is None else n_real
    named = [[a if i < n_real else "ghost-" + a, tuple(xyz)]
             for i, (a, xyz) in enumerate(atoms)]
    return gto.M(atom=named, basis="def2-svp", verbose=0)


def core_count(atoms):
    return sum({"Al": 5, "C": 1, "H": 0}[a] for a, _ in atoms)


def energy(atoms, n_real=None):
    """Return (Hartree-Fock, MP2) energies; atoms past n_real are ghosts."""
    mol = make_mol(atoms, n_real)
    mf = scf.RHF(mol).density_fit(auxbasis="def2-universal-jkfit")
    mf.conv_tol = 1e-9
    e_hf = mf.kernel()
    assert mf.converged
    nocc = mol.nelectron // 2
    ncore = core_count(atoms[:n_real])
    occ, vir = mf.mo_coeff[:, ncore:nocc], mf.mo_coeff[:, nocc:]
    fitted = np.vstack([lib.unpack_tril(b) for b in mf.with_df.loop()])
    pair = occ.T @ (fitted @ vir)
    g = np.tensordot(pair, pair, axes=(0, 0))
    gap = mf.mo_energy[ncore:nocc, None] - mf.mo_energy[None, nocc:]
    denom = gap[:, :, None, None] + gap[None, None, :, :]
    e2 = np.sum(g * (2 * g - g.transpose(0, 3, 2, 1)) / denom)
    return np.array([e_hf, e_hf + e2])


# ---------- geometries (angstrom, degrees) ----------
CH_LENGTH, UMBRELLA, TERMINAL_ANGLE = 1.10, 70.0, 125.0


def methyl(centre, axis, ref):
    """CH3 whose hydrogens lie around the outward axis."""
    centre, axis, ref = map(np.array, (centre, axis, ref))
    side = np.cross(axis, ref)
    atoms = [("C", centre)]
    for turn in rad([0, 120, 240]):
        ring = np.cos(turn) * ref + np.sin(turn) * side
        bond = np.cos(rad(UMBRELLA)) * axis + np.sin(rad(UMBRELLA)) * ring
        atoms.append(("H", centre + CH_LENGTH * bond))
    return atoms


def monomer(p, tilt=0.0):
    r_c, r_h = p
    t = rad(tilt)
    atoms = [("Al", np.zeros(3))]
    for sign in (1, -1):
        a = rad(121.0)
        atoms.append(("H", r_h * np.array([np.cos(a), sign * np.sin(a), 0])))
    return atoms + methyl([r_c, 0, 0], [np.cos(t), 0, np.sin(t)], [0., 1., 0.])


def with_inverse(half):
    return half + [(a, -xyz) for a, xyz in half]


def ring_half(r, angle):
    d = rad(angle / 2)
    return r * np.sin(d), r * np.cos(d)


def hydride_dimer(p):
    a, h = ring_half(p[0], p[1])
    t = rad(TERMINAL_ANGLE / 2)
    up = np.array([np.cos(t), 0, np.sin(t)])
    down = up * [1, 1, -1]
    al = np.array([a, 0, 0])
    half = [("Al", al), ("H", np.array([0, h, 0])), ("H", al + R_ALH * down)]
    return with_inverse(half + methyl(al + R_ALC * up, up, [0., 1., 0.]))


def methyl_dimer(p):
    a, h = ring_half(p[0], p[1])
    t, tilt = rad(TERMINAL_ANGLE / 2), rad(p[2])
    up = np.array([np.cos(t), 0, np.sin(t)])
    al = np.array([a, 0, 0])
    half = [("Al", al), ("H", al + R_ALH * up),
            ("H", al + R_ALH * up * [1, 1, -1])]
    axis = [0, np.cos(tilt), np.sin(tilt)]
    ref = [0, -np.sin(tilt), np.cos(tilt)]
    return with_inverse(half + methyl([0, h, 0], axis, ref))


def relax(build, start, steps):
    """One parabolic step in each coordinate; keep the lower MP2 energy."""
    start = np.array(start, float)
    e0, new = energy(build(start)), start.copy()
    for k, step in enumerate(steps):
        move = np.zeros(len(start))
        move[k] = step
        plus = energy(build(start + move))[1]
        minus = energy(build(start - move))[1]
        curvature = plus + minus - 2 * e0[1]
        assert curvature > 0
        new[k] += step * np.clip(0.5 * (minus - plus) / curvature, -2, 2)
    e1 = energy(build(new))
    return (new, e1) if e1[1] < e0[1] else (start, e0)


mono_p, e_mono = relax(monomer, [1.97, 1.59], [0.04, 0.04])
R_ALC, R_ALH = mono_p
hyd_p, e_hyd = relax(hydride_dimer, [1.74, 98.0], [0.04, 4.0])
met_p, e_met = relax(methyl_dimer, [2.13, 77.0, 0.0], [0.04, 4.0, 6.0])

# density fitting against conventional integrals
plain = scf.RHF(make_mol(monomer(mono_p))).run()
plain_mp2 = mp.MP2(plain, frozen=core_count(monomer(mono_p))).run()
fit_error = abs(plain_mp2.e_tot - e_mono[1])
assert fit_error < 1e-3  # hartree; auxiliary-basis error


def superposition(dimer):
    half = dimer[:len(dimer) // 2]
    return 2 * (energy(half) - energy(dimer, len(half)))[1] * KJ


bsse_hyd = superposition(hydride_dimer(hyd_p))
bsse_met = superposition(methyl_dimer(met_p))
d_hyd, d_met = (e_hyd - 2 * e_mono) * KJ, (e_met - 2 * e_mono) * KJ
cp_hyd, cp_met = d_hyd[1] + bsse_hyd, d_met[1] + bsse_met
assert cp_hyd < 0 and cp_met < 0
assert d_hyd[1] < d_met[1] and cp_hyd < cp_met
tilt_cost = (energy(monomer(mono_p, met_p[1] / 2)) - e_mono)[1] * KJ
assert tilt_cost > 0

# ---------- free-atom orbital overlaps ----------
SHELL = {"Al": 3, "C": 2, "H": 1}


def minimal(atoms):
    return gto.M(atom=[[a, tuple(x)] for a, x in atoms], basis="minao",
                 spin=None, verbose=0)


def indices(mol, atom, kind):
    el = mol.atom_symbol(atom)
    return mol.search_ao_label(f"{atom} {el} {SHELL[el]}{kind}")


def outer_signs(el):
    mol = minimal([(el, np.zeros(3))])
    value = mol.eval_gto("GTOval_sph", np.array([[3.0, 0, 0]]))[0]
    s = np.sign(value[indices(mol, 0, "s")[0]])
    p = 1.0 if el == "H" else np.sign(value[indices(mol, 0, "p")[0]])
    return s, p


SIGNS = {el: outer_signs(el) for el in SHELL}


def hybrid(mol, atom, s_weight, direction):
    """Normalized s-p hybrid with its positive lobe along direction."""
    c = np.zeros(mol.nao)
    s_sign, p_sign = SIGNS[mol.atom_symbol(atom)]
    c[indices(mol, atom, "s")] = s_sign * np.sqrt(s_weight)
    if s_weight < 1:
        c[indices(mol, atom, "p")] = (p_sign * np.sqrt(1 - s_weight)
                                      * np.array(direction))
    return c


def diatomic(el, r):
    """Aligned overlaps: ss, s-p, p-s, p-p sigma, p-p pi (Al first)."""
    mol = minimal([("Al", np.zeros(3)), (el, np.array([r, 0, 0]))])
    ov = mol.intor("int1e_ovlp")
    sa, pa = hybrid(mol, 0, 1, None), hybrid(mol, 0, 0, [1, 0, 0])
    sx = hybrid(mol, 1, 1, None)
    if el == "H":
        return np.array([sa @ ov @ sx, 0, pa @ ov @ sx, 0, 0])
    px = hybrid(mol, 1, 0, [-1, 0, 0])
    pi = (hybrid(mol, 0, 0, [0, 1, 0]) @ ov @ hybrid(mol, 1, 0, [0, 1, 0]))
    return np.array([sa @ ov @ sx, sa @ ov @ px, pa @ ov @ sx,
                     pa @ ov @ px, pi])


def ligand_parts(t, delta, eps, metal_s):
    """Overlap of the Al hybrid with the ligand's s and p orbitals."""
    a, b = np.sqrt(metal_s), np.sqrt(1 - metal_s)
    s_part = a * t[0] + b * np.cos(eps) * t[2]
    p_part = (a * np.cos(delta) * t[1]
              + b * (np.cos(delta) * np.cos(eps) * t[3]
                     - np.sin(delta) * np.sin(eps) * t[4]))
    return s_part, p_part


def overlap(t, ligand_s, delta, eps, metal_s):
    s_part, p_part = ligand_parts(t, delta, eps, metal_s)
    return np.sqrt(ligand_s) * s_part + np.sqrt(1 - ligand_s) * p_part


HALF_TETRAHEDRAL = np.arccos(-1 / 3) / 2


def analyse(el, ligand_s, r_terminal, r, angle):
    delta = rad(angle / 2)
    eps = HALF_TETRAHEDRAL + delta - np.pi / 2
    a, h = ring_half(r, angle)
    mol = minimal([("Al", np.array([a, 0, 0])), ("Al", np.array([-a, 0, 0])),
                   (el, np.array([0, h, 0]))])
    grid = dft.gen_grid.Grids(mol)
    grid.level = 4
    grid.build()
    ao = mol.eval_gto("GTOval_sph", grid.coords)
    ov = ao.T @ (ao * grid.weights[:, None])
    c, s = np.cos(HALF_TETRAHEDRAL), np.sin(HALF_TETRAHEDRAL)
    m1 = hybrid(mol, 0, 0.25, [-c, s, 0])
    m2 = hybrid(mol, 1, 0.25, [c, s, 0])
    x = hybrid(mol, 2, ligand_s, [0, -1, 0])
    t = diatomic(el, r)
    bridge = overlap(t, ligand_s, delta, eps, 0.25)
    error = max(abs(m1 @ ov @ x - bridge), abs(m2 @ ov @ x - bridge))
    assert error < 3e-4  # quadrature grid error
    t_end = diatomic(el, r_terminal)
    best_b = np.hypot(*ligand_parts(t, delta, eps, 0.25))
    best_t = np.hypot(*ligand_parts(t_end, 0, 0, 1 / 3))
    return dict(t=t, delta=np.rad2deg(delta), eps=np.rad2deg(eps),
                S=bridge, St=overlap(t_end, ligand_s, 0, 0, 1 / 3),
                facing=overlap(t, ligand_s, 0, eps, 0.25),
                smm=m1 @ ov @ m2, error=error, best=best_b / best_t)


H = analyse("H", 1.0, R_ALH, hyd_p[0], hyd_p[1])
C = analyse("C", 0.25, R_ALC, met_p[0], met_p[1])
assert H["S"] / H["St"] > C["S"] / C["St"]
assert C["S"] < C["facing"]

# ---------- energy of two- and three-centre pairs ----------
K_WH = 1.75


def lowest(ov, alpha):
    alpha = np.array(alpha)
    ham = K_WH * ov * (alpha[:, None] + alpha[None, :]) / 2
    np.fill_diagonal(ham, alpha)
    return eigh(ham, ov, eigvals_only=True)[0]


def matrices(S, St, smm):
    return (np.array([[1, St], [St, 1]]),
            np.array([[1, smm, S], [smm, 1, S], [S, S, 1]]))


def gain(S, St, smm, a_metal, a_ligand):
    two, three = matrices(S, St, smm)
    return 2 * (lowest(two, [a_metal, a_ligand])
                - lowest(three, [a_metal, a_metal, a_ligand]))


def sigmas(q):
    return (1 + q["St"], 1 + q["smm"] / 2
            + np.sqrt(q["smm"]**2 / 4 + 2 * q["S"]**2))


ALPHA, A_METAL, A_LIGAND = -10.0, -8.0, -13.0
for q in (H, C):
    st, sb = sigmas(q)
    formula = 2 * (K_WH - 1) * abs(ALPHA) * (1 / st - 1 / sb)
    q["gain"] = gain(q["S"], q["St"], q["smm"], ALPHA, ALPHA)
    assert abs(formula - q["gain"]) < 1e-9
    q["polar"] = gain(q["S"], q["St"], q["smm"], A_METAL, A_LIGAND)
    q["nomm"] = gain(q["S"], q["St"], 0.0, ALPHA, ALPHA)
    # with no metal-metal overlap the sign turns at S/St = 1/sqrt(2)
    assert gain(0.72 * q["St"], q["St"], 0.0, ALPHA, ALPHA) > 0
    assert gain(0.69 * q["St"], q["St"], 0.0, ALPHA, ALPHA) < 0
C["gain_facing"] = gain(C["facing"], C["St"], C["smm"], ALPHA, ALPHA)

# ---------- output ----------
print("Level: frozen-core density-fitted MP2, def2-SVP")
print(f"Fixed C-H {CH_LENGTH:.2f} A, umbrella {UMBRELLA:.0f} deg, "
      f"terminal angle {TERMINAL_ANGLE:.0f} deg")
print(f"Monomer Al-C, Al-H: {R_ALC:.3f}, {R_ALH:.3f} A")
for name, p in (("H", hyd_p), ("CH3", met_p)):
    print(f"{name} bridge: Al-X {p[0]:.3f} A, Al-X-Al {p[1]:.1f} deg, "
          f"Al-Al {2 * ring_half(p[0], p[1])[0]:.3f} A")
print(f"Tilt of bridging CH3: {met_p[2]:.1f} deg")
for name, d, b, cp in (("H", d_hyd, bsse_hyd, cp_hyd),
                       ("CH3", d_met, bsse_met, cp_met)):
    print(f"{name}-bridged dimerization, HF: {d[0]:.1f} kJ/mol")
    print(f"{name}-bridged dimerization, MP2: {d[1]:.1f} kJ/mol")
    print(f"  superposition correction: {b:.1f} kJ/mol")
    print(f"  corrected: {cp:.1f}; per bridge {cp / 2:.1f} kJ/mol")
difference = cp_met - cp_hyd
print(f"Isomer difference, uncorrected MP2: {d_met[1] - d_hyd[1]:.1f} kJ/mol")
print(f"Isomer difference, corrected: {difference:.1f} kJ/mol "
      f"= {difference / KJ_PER_EV:.3f} eV")
print(f"Cost of turning CH3 by delta in monomer: {tilt_cost:.1f} kJ/mol")
print(f"Density-fitting error, monomer: {fit_error * KJ:.3f} kJ/mol")
T_USE = 500.0
print(f"Thermal energy RT at {T_USE:.0f} K: {const.R * T_USE / 1000:.2f} kJ/mol")
for name, q in (("H", H), ("CH3", C)):
    st, sb = sigmas(q)
    print(f"{name}: delta {q['delta']:.1f} deg, eps {q['eps']:.1f} deg")
    print("  aligned ss, sp, ps, pp, pi: "
          + ", ".join(f"{v:.3f}" for v in q["t"]))
    print(f"  terminal S {q['St']:.3f}, bridge S {q['S']:.3f}, "
          f"retention {q['S'] / q['St']:.3f}")
    print(f"  metal-metal overlap {q['smm']:.3f}; "
          f"sigma terminal {st:.3f}, bridge {sb:.3f}")
    print(f"  model gain, equal levels: {q['gain']:.3f} eV")
    print(f"  model gain without metal-metal overlap: {q['nomm']:.3f} eV")
    print(f"  model gain, polar levels: {q['polar']:.3f} eV")
    print(f"  quadrature minus angular formula: {q['error']:.1e}")
print(f"Carbon lobe facing each Al: S {C['facing']:.3f}, "
      f"directional factor {C['S'] / C['facing']:.3f}")
print(f"Model gain with carbon lobe facing each Al: {C['gain_facing']:.3f} eV")
print(f"Carbon retention, best s-p mixture in both positions: {C['best']:.3f}")
print(f"Model K {K_WH:.2f}; equal level {ALPHA:.0f} eV; polar levels "
      f"Al {A_METAL:.0f}, ligand {A_LIGAND:.0f} eV")
print("no test failed")
```

It prints:

```
Level: frozen-core density-fitted MP2, def2-SVP
Fixed C-H 1.10 A, umbrella 70 deg, terminal angle 125 deg
Monomer Al-C, Al-H: 1.967, 1.583 A
H bridge: Al-X 1.734 A, Al-X-Al 97.9 deg, Al-Al 2.616 A
CH3 bridge: Al-X 2.148 A, Al-X-Al 73.9 deg, Al-Al 2.582 A
Tilt of bridging CH3: 0.1 deg
H-bridged dimerization, HF: -115.2 kJ/mol
H-bridged dimerization, MP2: -149.1 kJ/mol
  superposition correction: 16.2 kJ/mol
  corrected: -132.9; per bridge -66.5 kJ/mol
CH3-bridged dimerization, HF: -13.5 kJ/mol
CH3-bridged dimerization, MP2: -68.8 kJ/mol
  superposition correction: 29.5 kJ/mol
  corrected: -39.3; per bridge -19.6 kJ/mol
Isomer difference, uncorrected MP2: 80.4 kJ/mol
Isomer difference, corrected: 93.7 kJ/mol = 0.971 eV
Cost of turning CH3 by delta in monomer: 46.8 kJ/mol
Density-fitting error, monomer: 0.944 kJ/mol
Thermal energy RT at 500 K: 4.16 kJ/mol
H: delta 49.0 deg, eps 13.7 deg
  aligned ss, sp, ps, pp, pi: 0.420, 0.000, 0.550, 0.000, 0.000
  terminal S 0.735, bridge S 0.673, retention 0.915
  metal-metal overlap 0.556; sigma terminal 1.735, bridge 2.269
  model gain, equal levels: 2.035 eV
  model gain without metal-metal overlap: 0.957 eV
  model gain, polar levels: 0.690 eV
  quadrature minus angular formula: 7.6e-09
CH3: delta 36.9 deg, eps 1.7 deg
  aligned ss, sp, ps, pp, pi: 0.281, 0.282, 0.467, 0.229, 0.227
  terminal S 0.601, bridge S 0.504, retention 0.838
  metal-metal overlap 0.564; sigma terminal 1.601, bridge 2.049
  model gain, equal levels: 2.046 eV
  model gain without metal-metal overlap: 0.611 eV
  model gain, polar levels: 0.425 eV
  quadrature minus angular formula: 2.4e-08
Carbon lobe facing each Al: S 0.566, directional factor 0.891
Model gain with carbon lobe facing each Al: 2.328 eV
Carbon retention, best s-p mixture in both positions: 0.869
Model K 1.75; equal level -10 eV; polar levels Al -8, ligand -13 eV
no test failed
```
